\section*{The Auger Parameter: Cancelled Potentials and Final-State Relaxation in Thin Dielectrics}

\section{Two lines that move by 91 eV and a sum that does not}

Place an Al$^{3+}$ ion at the centre of a regular octahedron of six fixed charges $-2e$, each 1.90 \AA\ away. In a Hartree--Fock calculation the 2p binding energy changes by $-90.945$ eV and the kinetic energy of the KL$_{23}$L$_{23}$ Auger electron by $+90.945$ eV. Their sum changes by less than 0.001 eV. If the neighbours can also polarize, and the octahedron is slightly distorted, the two lines still move by more than 90 eV, but the sum now moves by 6.63 eV. What does the sum discard, and what does it keep?

The sum is the modified Auger parameter,
\begin{equation}
\alpha' = E_K(\mathrm{KL_{23}L_{23}})+E_B(2p).
\end{equation}
Let $E_0$, $E_s$, $E_p$ and $E_{pp}$ be the total energies of the system without a core hole, with a 1s hole, with a 2p hole and with two 2p holes. Photoemission takes $E_0$ to $E_p$. The Auger decay starts from the relaxed 1s-hole state and ends with two 2p holes. If the electron reference level is $\mu$, energy conservation gives
\begin{align}
E_B&=E_p+\mu-E_0, & E_K&=E_s-E_{pp}-\mu ,\\
\alpha'&=E_s+E_p-E_{pp}-E_0. \label{alpha}
\end{align}
The reference level has dropped out. Since $E_B=h\nu-E_K^{\rm photo}$ with the same reference, $\alpha'=h\nu+E_K^{\rm Auger}-E_K^{\rm photo}$: the experiment needs a difference of two kinetic energies and the photon energy.

For the free ion the calculation gives $E_B=118.5$ eV and $E_K=1329.1$ eV, so $\alpha'=1447.6$ eV. Each energy is a separately converged, nonrelativistic Hartree--Fock total energy with the core hole held open, in a basis of s and p functions. The Auger final state is the $^1D$ term. A determinant with opposite-spin holes in $p_x$ and $p_y$ is half singlet and half triplet, so its energy is $\frac12(E_{\rm singlet}+E_{\rm triplet})$ and the singlet energy is twice the determinant energy minus the triplet energy. Correlation and relativity are left out; the shifts matter here, not the absolute value. Adding d and f functions, which let the core polarize around the 2p holes, changes the free-ion values to 118.4, 1329.7 and 1448.1 eV, while the shifts of $\alpha'$ quoted for the two shells of neighbours change by less than 0.005 eV.

\section{First stage: a uniform potential}

Let the electrostatic potential rise by $\phi$ throughout the region that holds the atom and the charge that screens it. The detector and the reference level stay outside. Each electron in the region gains $-e\phi$ and each nucleus of charge $Ze$ gains $Ze\phi$. The added term in the Hamiltonian is the total charge times $\phi$, a constant for a given number of electrons. The eigenstates do not change, however correlated they are, and a state with $q$ core holes gains $qe\phi$ relative to the state with none. Hence
\begin{align}
\Delta E_B&=e\phi-0=e\phi,\\
\Delta E_K&=e\phi-2e\phi=-e\phi,\\
\Delta\alpha'&=0.
\end{align}
The Auger line moves oppositely to the binding energy because its final state carries one positive charge more than its initial state. Charging of an insulating film, a band offset or a dipole layer beneath the film all cancel in this way, provided that each acts as a constant over the emitting region.

The octahedron of charges gives a numerical example. With $e^2/4\pi\varepsilon_0=14.40$ eV \AA, the potential energy of a unit positive charge at the centre is
\begin{equation}
U=\frac{6(-2)(14.40)}{1.90}\ \mathrm{eV}=-90.9\ \mathrm{eV},
\end{equation}
which is the computed shift of $E_B$. This potential is not strictly uniform, but its first nonuniform term in a cubic arrangement has angular momentum 4. Products of s and p functions reach angular momentum 2 at most, so this basis does not see that term. In a crystal the more distant ions cancel much of the potential of the first shell: with full ionic charges, the potential energy of a unit positive charge at an Al site in Al$_2$O$_3$ is $-36.6$ eV.

\section{Second stage: neighbours that respond}

Now let neighbour $i$ have polarizability $a$ and induced dipole $\mathbf p_i$. In this section charges are counted in units of $e$, and two unit charges at distance $r$ have energy $1/r$. Collect all dipoles in one vector $p$, and the fields at the neighbours due to the ion and the other fixed charges in a vector $F$. If $Tp$ is the field of the dipoles at each other's positions, then $p=a(F+Tp)$. This is the condition for a minimum of
\begin{equation}
G[p]=\tfrac12\,p\cdot A^{-1}p-p\cdot F,\qquad A^{-1}=a^{-1}-T, \label{G}
\end{equation}
with $A$ symmetric and positive. The minimum lies at $p=AF$, where $G=\frac12F\cdot AF-F\cdot AF=-\frac12F\cdot AF$.

The first assumption about the core holes enters here: outside the core every hole, 1s or 2p, acts as the same unit point charge. With $q$ holes the field is then $F=F_0+qf$, where $F_0$ belongs to the ground state and $f$ is the field of a unit charge at the nucleus. Expanding,
\begin{equation}
-\tfrac12F\cdot AF=-\tfrac12F_0\cdot AF_0-q\,f\cdot AF_0-\tfrac12q^2f\cdot Af .
\end{equation}
The two cross terms are equal because $A$ is symmetric. Adding the energy $q\Phi$ of the holes in the potential $\Phi$ of the fixed charges, the environment changes the total energy by
\begin{equation}
\Delta E(q)=C+qU-q^2R, \label{quad}
\end{equation}
\begin{equation}
U=\Phi-f\cdot AF_0,\qquad R=\tfrac12f\cdot Af>0. \label{UR}
\end{equation}
$C$ does not depend on $q$. $U$ is an initial-state quantity: the potential energy of a unit positive charge among the fixed charges and the dipoles already present in the ground state.

$R$ is the relaxation energy of one hole. To see this, keep the dipoles at $p_0=AF_0$ after the hole appears. Completing the square in \eqref{G} gives $G[p]=\frac12(p-AF)\cdot A^{-1}(p-AF)-\frac12F\cdot AF$. Since $p_0-AF=-qAf$, the frozen energy lies above the relaxed one by $\frac12q^2f\cdot Af=q^2R$. Two holes release four times the energy of one.

Insert \eqref{quad} into \eqref{alpha}, assuming that the energies within the ion, including the repulsion between the holes, are the same in both environments:
\begin{align}
\Delta E_B&=(C+U-R)-C=U-R,\\
\Delta E_K&=(C+U-R)-(C+2U-4R)=-U+3R,\\
\Delta\alpha'&=2R .
\end{align}
These shifts are relative to the free ion. For two solids the free ion drops out on subtraction:
\begin{equation}
\boxed{\Delta\alpha'=2\,\Delta R},\qquad \Delta U=\Delta E_B+\tfrac12\Delta\alpha' . \label{main}
\end{equation}
The factor is $4-1-1=2$: the doubly ionized state releases $4R$, and each of the two singly ionized states takes back $R$.

\section{Third stage: a real core in a distorted shell}

A 2p hole is not a point. To see how much this matters, surround Al$^{3+}$ by four neighbours at 1.86 \AA\ and two at 1.97 \AA, each with charge $-2e$ and polarizability 1.5 \AA$^3$, and let the Hartree--Fock density and the dipoles adjust to each other.

Without interaction between the dipoles, \eqref{UR} would give
\begin{equation}
R=\tfrac12(1.5)(14.40)\left(\frac{4}{1.86^4}+\frac{2}{1.97^4}\right)\mathrm{eV}\approx5.0\ \mathrm{eV}.
\end{equation}
The full matrix $A$ gives 3.318 eV, so the interaction between the dipoles removes about a third. With $U=-89.126$ eV, also from point charges and dipoles, the predictions are $\Delta E_B=-92.44$ eV, $\Delta E_K=89.126+3(3.318)=99.08$ eV and $\Delta\alpha'=6.64$ eV. The Hartree--Fock energies, averaged over the orientations of the 2p holes, give $-92.45$, 99.08 and 6.63 eV. Freezing the dipoles in the calculation with a 1s hole gives $R=3.317$ eV directly from the definition.

The average is needed. Suppose that the 1s and 2p holes have different $U$ and $R$, and that two 2p holes relax by $4R_p$. Then
\begin{align}
\Delta\alpha'&=(U_s-R_s)+(U_p-R_p)-(2U_p-4R_p)\nonumber\\
&=U_s-U_p+3R_p-R_s. \label{unequal}
\end{align}
A hole in $p_x$ has a quadrupole moment, which feels the distortion of the shell. For holes kept in the plane of the four near neighbours, the calculation gives $U_s-U_p=0.053$ eV and $R_p=3.338$ eV. Equation \eqref{unequal} then yields 6.75 eV, against 6.71 eV from the total energies.

One contribution to the remaining 0.04 eV can be derived. The two holes sit in different orbitals, with fields $f_x$ and $f_y$, and by symmetry $R_x=R_y=R_p$. Their joint relaxation is
\begin{equation}
\tfrac12(f_x+f_y)\cdot A(f_x+f_y)=2R_p+f_x\cdot Af_y\le4R_p ,
\end{equation}
by the Cauchy--Schwarz inequality for a positive matrix $A$. The deficit, $\frac12(f_x-f_y)\cdot A(f_x-f_y)$, lowers $\Delta\alpha'$ below \eqref{unequal}, which is the direction found. With the fields of the Hartree--Fock holes it is 0.016 eV, less than half of the gap. One hole can also change the potential energy $U_p$ of the other, by contracting the orbitals; the calculation does not separate the two effects. In the average over orientations the hole density is spherical, every term linear in the quadrupole vanishes, and $2R$ returns.

\section{Fourth stage: when the response is not linear}

Let the environment be any quantum system into which the holes enter as $q$ times a fixed operator. With its state frozen at the ground state for $q=0$, its energy is linear in $q$. Let $W(q)$ be the frozen minus the relaxed energy, with $W(0)=0$. The constant and linear parts cancel in \eqref{alpha}, and
\begin{equation}
\Delta\alpha'=\Delta W(2)-2\,\Delta W(1). \label{nonlinear}
\end{equation}
This becomes $2\Delta W(1)$ if $\Delta W(2)=4\Delta W(1)$, which linear response guarantees.

Screening by charge transfer can break that condition. Let an electron sit on a neighbour at energy 0 or on the ion at energy $D_q=D-qV$, where $V$ is the attraction of one core hole, and let $t$ couple the two sites. The lower eigenvalue is
\begin{equation}
\epsilon(q)=\tfrac12\left(D_q-\sqrt{D_q^2+4t^2}\right).
\end{equation}
For small $V$, $W(q)\simeq-\frac12q^2\,d^2\epsilon/dq^2=q^2V^2t^2/(D^2+4t^2)^{3/2}$, and the factor 4 holds. For $D=10$, $t=1.5$ and $V=3$ eV it does not: the eigenvalues are $-0.2202$, $-0.3079$ and $-0.5000$ eV for $q=0,1,2$. Twelve such electrons, two for each of six bonds and without mutual repulsion, contribute
\begin{equation}
12\,[2(-0.3079)+0.2202+0.5000]\ \mathrm{eV}=1.25\ \mathrm{eV}
\end{equation}
to $\alpha'$, while twice their one-hole relaxation is 0.59 eV. Here $W(2)$ is 1.57 times $4W(1)$, because the second hole finds a smaller gap $D_q$ than the first. Reading $\frac12\Delta\alpha'$ as a one-hole relaxation energy would then be wrong by a factor of two. The error drops out between two samples if the first coordination shell, and with it this contribution, is the same in both.

\section{Fifth stage: a site inside a film}

In a gate stack the same atom can have the same near neighbours but a different distance to the silicon. The difference in relaxation then comes from the more distant medium, which is treated here as a dielectric continuum. The permittivities are the electronic ones, because the nuclei are taken as fixed.

Consider first one plane between media $\varepsilon$ and $\varepsilon_s$, with a charge $e$ in the first medium. Try the potential of $e$ plus a mirror charge $e'$ in the first medium, and of a charge $e''$ at the true position in the second. Continuity of the potential on the plane requires $(e+e')/\varepsilon=e''/\varepsilon_s$, and continuity of the normal displacement requires $e-e'=e''$. Eliminating $e''$,
\begin{equation}
e'=b\,e,\qquad b=\frac{\varepsilon-\varepsilon_s}{\varepsilon+\varepsilon_s}.
\end{equation}

A film of thickness $t$ has a second boundary, with vacuum, where the factor is $a=(\varepsilon-1)/(\varepsilon+1)$. For a charge at depth $z$ the vacuum boundary gives an image at distance $2z$ with factor $a$, and the silicon boundary one at $2(t-z)$ with factor $b$. Each image must be mirrored in the other boundary in turn. Two successive reflections multiply the charge by $ab$ and move the image by $2t$. The potential of all images at the charge is $\phi_{\rm im}=eS(z)/4\pi\varepsilon_0\varepsilon$, with
\begin{align}
S(z)={}&\sum_{m=0}^{\infty}(ab)^m\left[\frac{a}{2z+2mt}+\frac{b}{2(t-z)+2mt}\right]\nonumber\\
&+\sum_{m=1}^{\infty}\frac{(ab)^m}{mt}.
\end{align}
The last sum collects two images at each distance $2mt$, one from each starting boundary. The images grow in proportion to the charge, so the polarization energy is $\frac12e\phi_{\rm im}$. The relaxation energy, relative to an infinite medium $\varepsilon$, is its negative:
\begin{equation}
R(z)=-\frac{e^2}{8\pi\varepsilon_0\varepsilon}\,S(z).
\end{equation}
For a thick film with the hole at distance $d$ from the silicon, the term $b/2d$ survives:
\begin{equation}
R\to\frac{e^2}{16\pi\varepsilon_0\varepsilon d}\,\frac{\varepsilon_s-\varepsilon}{\varepsilon_s+\varepsilon}.
\end{equation}
It is positive near a more polarizable medium and zero for equal permittivities. Its divergence as $d\to0$ marks the failure of the continuum picture at atomic distances. The picture weakens before that: silicon screens the short-wavelength part of the field less than $\varepsilon_s$ suggests, so at $d=0.5$ nm, used below, the formula gives an estimate that is probably too high. A model wave-number-dependent permittivity for the silicon alone, with specular reflection at the boundary, lowers $R$ there by about 40\%; that estimate still treats the film as a local medium.

\section{An aluminium marker plane}

Take $t=4.0$ nm, $\varepsilon=4$ and $\varepsilon_s=12$, so that $a=0.6$ and $b=-0.5$. In sample 1 a plane of Al atoms lies 0.5 nm from the silicon, in sample 2 at mid-film. The potential at the plane is 1.5 V higher in sample 1, as when the whole sample charges up, and the first shell around Al is the same in both. A field inside the film is an unlikely cause: 1.5 V over the 1.5 nm between the two depths would mean 10 MV/cm, near or above the breakdown field of such a film. The prefactor of $-S$ is $1.440/(2\times4)=0.180$ eV nm. The sums give $R=0.0856$ eV near the silicon and 0.0077 eV at mid-film; the thick-film limit for the near plane is 0.090 eV. Hence $\Delta R=0.078$ eV and
\begin{align}
\Delta E_B&=1.500-0.078=1.422\ \mathrm{eV},\\
\Delta E_K&=-1.500+3(0.078)=-1.266\ \mathrm{eV},\\
\Delta\alpha'&=0.156\ \mathrm{eV}.
\end{align}
Read backwards with \eqref{main}, the line shifts return $1.422+0.078=1.500$ eV. The binding energy alone would have put the potential difference 0.08 V too low.

The parameters are rough values for HfO$_2$ on silicon. A 1s hole in Al needs photons above about 1.6 keV, which hard X-ray sources supply. The example assumes direct contact between film and silicon. A thin SiO$_2$-like layer between them changes the result. Insert 0.8 nm with permittivity 2.1, keep the marker 0.5 nm from the lower face of the film, and solve the boundary conditions numerically for each in-plane wave number. The result is $\Delta\alpha'=-0.009$ eV instead of 0.156 eV. The nearest boundary now has $b=(4-2.1)/(4+2.1)=+0.31$ and lowers $R$, while the silicon behind it raises $R$; for these thicknesses the two nearly cancel at the near plane. Without the vacuum boundary the result would be $-0.031$ eV; the vacuum surface, which lowers $R$ more at mid-film, brings it to $-0.009$ eV. Even without that layer the position of the boundary matters: 0.1 nm more or less between marker and silicon gives 0.13 or 0.20 eV.

\section{Where the cancellation leaks}

If Al is spread evenly through the film, the two lines sample different depths. For an escape length $\lambda$ at normal emission, with $x=e^{-t/\lambda}$, the mean depth is
\begin{equation}
\bar z=\frac{\int_0^t z\,e^{-z/\lambda}dz}{\int_0^t e^{-z/\lambda}dz}
=\frac{\lambda^2(1-x)-\lambda t x}{\lambda(1-x)}
=\lambda-\frac{t}{e^{t/\lambda}-1}.
\end{equation}
Let one sample have a potential $\phi_0+Fz$ and the other a flat one. Then, for the centroids of the lines, $E_B$ shifts by $e(\phi_0+F\bar z_{\rm photo})$ and $E_K$ by $-e(\phi_0+F\bar z_{\rm Auger})$, leaving
\begin{equation}
\Delta\alpha'=eF(\bar z_{\rm photo}-\bar z_{\rm Auger}).
\end{equation}
For a film much thinner than both escape lengths, each mean depth tends to $t/2$ and the leak closes. With rough escape lengths of 6 nm for the photoelectron and 2 nm for the Auger electron, the mean depths are 1.78 and 1.37 nm. A field of 2 MV/cm, which is 0.2 V/nm or 0.80 V across the film, gives $0.2\times0.405=0.081$ eV. Peak maxima give a somewhat larger value, 0.09 eV for Gaussian lines 1.2 eV wide and 0.10 eV for lines 0.6 eV wide. That is half of the 0.156 eV found for the marker, and it contains no relaxation at all. Reversing the field reverses its sign. A marker plane avoids it, because both lines then come from one depth.

Recoil also enters the absolute value. An electron of kinetic energy $E$ leaves a free atom of mass $M$ with recoil energy $Em_e/M$, since the two momenta are equal when that of the photon is neglected. For Al this is 0.109 eV at 5340 eV and 0.028 eV at 1390 eV. The first raises the apparent binding energy and the second lowers the Auger energy, so $\alpha'$ rises by 0.081 eV. Between two samples measured at the same photon energy and in the same geometry the shift cancels, as far as the atoms recoil as if free.

The assumption of fixed nuclei rests on time scales. A rough 1s width of 0.4 eV means a lifetime $\hbar/\Gamma$ of about 1.6 fs, whereas a phonon of 0.07 eV has a period of about 60 fs. The lattice has little time to move before the Auger decay, which is why electronic permittivities were used.

A measured $\Delta\alpha'$ is thus free of a common potential under weak conditions. To call half of it a relaxation energy takes more: equivalent holes, linear response, an unchanged ion core and the same sites for both lines.
